# Interface concentration for a thick polysilicon diffusion source

## Statement

A thick polysilicon layer, uniformly doped to the concentration $C_p$, lies in perfect contact with initially undoped silicon. The diffusivities $D_p$ in the polysilicon and $D_s$ in the silicon are constant, and the ratio of the two concentrations at the interface is $m=c_p/c_s$. For every time $t>0$ the concentration on the silicon side of the interface is then

$$
c_{s0}=\frac{C_p}{m+r},\qquad r=\sqrt{\frac{D_s}{D_p}} .
$$

It does not depend on time. The profile in the silicon is

$$
c_s(x,t)=c_{s0}\,\operatorname{erfc}\!\left(\frac{x}{2\sqrt{D_s t}}\right),\qquad x>0 .
$$

For equal diffusivities, $D_p=D_s$, the ratio $r$ is 1, and the interface concentration becomes $c_{s0}=C_p/(m+1)$.

## Premises and conventions

The coordinate $x$ is normal to the interface, which stays at $x=0$. Polysilicon occupies $x<0$ and silicon occupies $x>0$. A flux $J$ is positive when dopant moves towards larger $x$. All concentrations are numbers of dopant atoms per volume. In the polysilicon, $c_p$ is the total concentration averaged over grains and grain boundaries, and $D_p$ is the effective diffusivity belonging to this average.

1. **Transport.** Fick's law $J=-D\,\partial c/\partial x$ holds on each side with its own constant diffusivity, and no dopant is created or lost. Hence

$$
\frac{\partial c_p}{\partial t}=D_p\frac{\partial^2 c_p}{\partial x^2}\quad(x<0),\qquad
\frac{\partial c_s}{\partial t}=D_s\frac{\partial^2 c_s}{\partial x^2}\quad(x>0).
$$

2. **Initial state.** At $t=0$, $c_p=C_p$ throughout the polysilicon and $c_s=0$ throughout the silicon.

3. **Thick source and substrate.** Both regions are treated as half-spaces. Far from the interface, $c_p\to C_p$ as $x\to-\infty$ and $c_s\to 0$ as $x\to\infty$.

4. **Perfect contact.** For $t>0$ the two sides are in partition equilibrium at the interface, with a constant $m>0$, and the interface stores no dopant:

$$
c_p(0,t)=m\,c_s(0,t),\qquad
D_p\frac{\partial c_p}{\partial x}\bigg|_{x=0^-}=D_s\frac{\partial c_s}{\partial x}\bigg|_{x=0^+}.
$$

The second condition is the equality of the two fluxes, with the common minus sign removed.

5. **Regularity.** For $t>0$ the concentrations are smooth up to the interface. Their deviations from the initial values tend to zero in mean square as $t\to0$. At large distance these deviations and their derivatives fall off fast enough for the integrals in Step 4 to converge, to be differentiable under the integral sign and to have no boundary terms at infinity.

## Proof

The proof constructs a solution that satisfies all the premises, then shows that no other solution does.

### Step 1: reduce each diffusion equation

In the silicon, try a concentration that depends on position and time through one variable:

$$
c_s(x,t)=f(\eta),\qquad \eta=\frac{x}{2\sqrt{D_s t}} .
$$

The chain rule gives

$$
\frac{\partial c_s}{\partial t}=-\frac{\eta}{2t}f'(\eta),\qquad
\frac{\partial^2 c_s}{\partial x^2}=\frac{1}{4D_s t}f''(\eta).
$$

Inserting these into the diffusion equation and multiplying by $4t$ yields

$$
f''=-2\eta f' .
$$

This is a first-order equation for $f'$, with the solution $f'=A e^{-\eta^2}$. A second integration gives a constant plus a multiple of the error function. The two constants follow from the values at the ends. With $f(0)=c_{s0}$, still unknown, and $f(\infty)=0$,

$$
c_s(x,t)=c_{s0}\operatorname{erfc}\!\left(\frac{x}{2\sqrt{D_s t}}\right).
$$

In the polysilicon, use the positive variable $\xi=-x/(2\sqrt{D_p t})$. The sign reversal leaves the second derivative unchanged, so the same ordinary differential equation results. The end values are now $m c_{s0}$ at $\xi=0$, from the partition condition, and $C_p$ at $\xi=\infty$. Therefore

$$
c_p(x,t)=C_p-(C_p-m c_{s0})\operatorname{erfc}\!\left(\frac{-x}{2\sqrt{D_p t}}\right).
$$

At fixed $x\neq0$, both arguments tend to infinity as $t\to0$, and the complementary error functions vanish. The initial concentrations are thus recovered. The mean-square condition also holds, because

$$
\int_0^\infty \operatorname{erfc}^2\!\left(\frac{x}{2\sqrt{Dt}}\right)dx
=2\sqrt{Dt}\int_0^\infty\operatorname{erfc}^2(v)\,dv\longrightarrow0 .
$$

### Step 2: calculate the two interface fluxes

The derivative of the complementary error function is

$$
\frac{d}{dv}\operatorname{erfc}(v)=-\frac{2}{\sqrt\pi}e^{-v^2}.
$$

On the silicon side this gives

$$
J_s(0,t)=-D_s\left(-\frac{2c_{s0}}{\sqrt\pi}\right)\frac{1}{2\sqrt{D_s t}}
=c_{s0}\sqrt{\frac{D_s}{\pi t}} .
$$

On the polysilicon side the argument contains $-x$, which supplies one more minus sign:

$$
\frac{\partial c_p}{\partial x}\bigg|_{0^-}
=-\frac{C_p-m c_{s0}}{\sqrt{\pi D_p t}},
\qquad
J_p(0,t)=(C_p-m c_{s0})\sqrt{\frac{D_p}{\pi t}} .
$$

### Step 3: match the fluxes

Setting $J_p(0,t)=J_s(0,t)$ and multiplying by $\sqrt{\pi t}$ gives

$$
(C_p-m c_{s0})\sqrt{D_p}=c_{s0}\sqrt{D_s}.
$$

Time has cancelled because both fluxes decrease as $t^{-1/2}$. A constant $c_{s0}$ can therefore satisfy the flux condition at every positive time. Division by $\sqrt{D_p}$ gives

$$
C_p=c_{s0}\left(m+\sqrt{\frac{D_s}{D_p}}\right),
$$

which is the stated result.

### Step 4: exclude any other solution

Suppose that two solutions satisfy the premises. Let $u_p$ and $u_s$ be their differences in the polysilicon and silicon. These differences obey the same diffusion equations and interface conditions, start from zero, and vanish at large distance. Define

$$
E(t)=\frac{1}{2m}\int_{-\infty}^{0}u_p^2\,dx+\frac12\int_0^\infty u_s^2\,dx .
$$

Differentiate $E$, replace the time derivatives by the diffusion terms, and integrate by parts:

$$
\frac{dE}{dt}
=\left[\frac{u_p}{m}D_p\frac{\partial u_p}{\partial x}\right]_{0^-}
-\left[u_sD_s\frac{\partial u_s}{\partial x}\right]_{0^+}
-\frac{D_p}{m}\int_{-\infty}^{0}\left(\frac{\partial u_p}{\partial x}\right)^2dx
-D_s\int_0^\infty\left(\frac{\partial u_s}{\partial x}\right)^2dx .
$$

At the interface $u_p/m=u_s$, and $D_p\,\partial u_p/\partial x=D_s\,\partial u_s/\partial x$. The two bracketed terms cancel, so $dE/dt\le0$. Since $E$ starts from zero and cannot be negative, it remains zero. Both differences vanish, and the constructed solution is unique under the premises. This completes the proof.

## Consequences

**Depletion of the source.** The polysilicon-side interface concentration is

$$
c_{p0}=m c_{s0}=\frac{m}{m+r}C_p .
$$

It lies below $C_p$ by the fraction $r/(m+r)$. This constant drop drives dopant from the interior of the polysilicon to the interface.

**Dose in the silicon.** Integration of the interface flux from zero to $t$ gives the number of dopant atoms per area that have entered the silicon:

$$
Q(t)=\int_0^t c_{s0}\sqrt{\frac{D_s}{\pi t'}}\,dt'
=2c_{s0}\sqrt{\frac{D_s t}{\pi}} .
$$

The interface concentration is constant while the dose grows as $\sqrt t$. Integrating the silicon profile gives the same dose, since $\int_0^\infty\operatorname{erfc}(v)\,dv=1/\sqrt\pi$.

**Equal diffusivities.** For $D_p=D_s$,

$$
c_{s0}=\frac{C_p}{m+1},\qquad c_{p0}=\frac{mC_p}{m+1},\qquad c_{s0}+c_{p0}=C_p .
$$

The common diffusivity sets the depth of the profile and the dose, but it does not enter the interface concentration.

**Fast source.** If $D_s/D_p\to0$ in the half-space solution, then $r\to0$ and $c_{s0}\to C_p/m$. The equal-diffusivity value is smaller than this limit by the factor $m/(m+1)$. The reduction comes from depletion of the polysilicon next to the interface.

## What thickness counts as thick

A layer of finite thickness $L$ gives a quantitative condition. Keep the other premises, but let the polysilicon occupy $-L<x<0$ and seal its outer surface, so that $\partial c_p/\partial x=0$ at $x=-L$. Denote the Laplace transform in time by a hat and its variable by $\lambda>0$. With $q=\sqrt{\lambda/D_p}$, the transformed diffusion equations and the outer conditions give

$$
\hat c_s=A e^{-x\sqrt{\lambda/D_s}},\qquad
\hat c_p=\frac{C_p}{\lambda}-B\,\frac{\cosh[q(x+L)]}{\cosh(qL)} .
$$

The partition condition is $C_p/\lambda-B=mA$. Flux continuity gives $B\sqrt{D_p}\tanh(qL)=A\sqrt{D_s}$, or $B=rA\coth(qL)$. Eliminating $B$,

$$
A=\frac{C_p}{\lambda\,[m+r\coth(qL)]} .
$$

Write $\coth(qL)=(1+e^{-2qL})/(1-e^{-2qL})$ and define $\rho=(m-r)/(m+r)$. Then

$$
A=\frac{c_{s0}}{\lambda}\,\frac{1-e^{-2qL}}{1-\rho e^{-2qL}}
=\frac{c_{s0}}{\lambda}\left[1-(1-\rho)\sum_{n=1}^{\infty}\rho^{\,n-1}e^{-2nqL}\right].
$$

The geometric series converges absolutely because $|\rho|<1$. For $a\ge0$, the function $\operatorname{erfc}[a/(2\sqrt t)]$ has the transform $e^{-a\sqrt\lambda}/\lambda$. Taking $a=2nL/\sqrt{D_p}$ in each term gives

$$
c_s(0,t)=c_{s0}\,[1-\delta(t)],\qquad
\delta(t)=(1-\rho)\sum_{n=1}^{\infty}\rho^{\,n-1}
\operatorname{erfc}\!\left(\frac{nL}{\sqrt{D_p t}}\right).
$$

Here $\delta$ is the fractional deficit caused by the finite thickness. It can be bounded as follows.

- If $\rho\ge0$, all terms are nonnegative. Replacing each complementary error function by the first, which is the largest, and summing the geometric series gives $0<\delta\le\operatorname{erfc}(L/\sqrt{D_pt})$.
- If $\rho<0$, the terms alternate in sign and decrease in magnitude. The sum is positive and smaller than its first term, whose prefactor $1-\rho$ is less than 2.

In both cases

$$
0<\delta(t)<2\operatorname{erfc}\!\left(\frac{L}{\sqrt{D_p t}}\right).
$$

The layer is thick, for a chosen tolerance on the interface concentration, when this bound is below that tolerance. As $L\to\infty$ at fixed $t$, the deficit vanishes and the half-space result is recovered.

## Numerical illustration: equal diffusivities

Consider a model polysilicon source with $C_p=$ 4 × 10¹⁸ cm$^{-3}$ and thickness $L=$ 150 nm, sealed at its outer surface. The anneal lasts 1800 s. The partition ratio is assumed to be $m=$ 3, and the common diffusivity is assumed to be $D_p=D_s=$ 10⁻¹⁴ cm$^2$ s$^{-1}$. The results therefore belong to this model system.

Equal diffusivities give $r=1$. The interface concentrations are

$$
c_{s0}=\frac{C_p}{m+1},\qquad c_{p0}=m c_{s0},
$$

with the values $c_{s0}=$ 1.00 × 10¹⁸ cm$^{-3}$ and $c_{p0}=$ 3.00 × 10¹⁸ cm$^{-3}$. A fast source with the same $C_p$ and $m$ would have the limiting silicon-side value $C_p/m=$ 1.33 × 10¹⁸ cm$^{-3}$.

The length in the error-function profile is $2\sqrt{D_st}=$ 84.9 nm. The dose delivered to the silicon is $Q=$ 4.79 × 10¹² cm$^{-2}$, which is 7.98 percent of the dopant initially in the layer.

For the thickness condition, $L/\sqrt{D_pt}=$ 3.54 and $\rho=$ 0.500. The series gives the fractional deficit $\delta=$ 2.87 × 10⁻⁷ at the end of the anneal. This is less than one part in a thousand, so the layer is thick at that tolerance, and the silicon-side interface concentration is $c_{s0}=$ 1.00 × 10¹⁸ cm$^{-3}$ within it.